**Wiener bounds and a series laminate with opposite permittivities**

The program treats the effective permittivity as the stationary value of $W=\langle\varepsilon E^2\rangle$ at unit mean field, where $\varepsilon$ is the relative permittivity. For equal layers with $\varepsilon_2=-\varepsilon_1+h$, the result under test is $\varepsilon^*=2\varepsilon_1-2\varepsilon_1^2/h$, while the arithmetic mean is $h/2$. It asserts that random two-dimensional cells with positive phases obey both Wiener bounds, and that the bounds reverse when both phases are negative. Grid solutions of the laminate are compared with the series formula for both signs, and the negative curvatures of $W$ are counted on either side of $h=0$. The output shows $\varepsilon^*$ jumping from $-1245$ to $1255$ as $\varepsilon_2$ passes from $-2.49$ to $-2.51$ with $\varepsilon_1=2.5$. For a model low-k/Ga$_2$O$_3$ stack with rough phonon data, loss limits the magnitude of $\varepsilon^*$ to about 33 at the match near 718 cm$^{-1}$. The last lines give the size of the change in the complex $\varepsilon^*$, relative to its magnitude, caused by several neglected effects; the retardation results for 10 nm layers are also asserted against a thin-layer expansion.

## Program and output

```python
"""Wiener bounds and the sign of the permittivity.

Result under test: the effective permittivity is the stationary value of
W[E] = <eps E^2> over curl-free fields of unit mean. For positive phases
it lies between the harmonic and arithmetic means. For a series laminate
of equal layers with eps2 = -eps1 + h it is 2 eps1 - 2 eps1^2/h, which
is unbounded: one curvature of W passes through zero.
Symbols: eps1, eps2 relative permittivities; f1, f2 volume fractions;
h = eps1 + eps2 mismatch. Time factor exp(-i w t), so loss is Im eps > 0.
Infrared frequencies are wavenumbers in 1/cm, lengths are in nm.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq


def harmonic(eps1, eps2, f1=0.5):
    return 1 / (f1 / eps1 + (1 - f1) / eps2)


def layers(eps1, eps2, n1=10, n=20):
    return np.array([eps1] * n1 + [eps2] * (n - n1))


def solve_stack(eps):
    """Stationary point of W on a 1D grid, with unit mean field."""
    n = len(eps)
    grad = n * np.diff(np.eye(n + 1), axis=0)[:, 1:-1]
    hessian = grad.T @ (eps[:, None] * grad)
    potential = np.linalg.solve(hessian, -grad.T @ eps)
    field = 1 + grad @ potential
    return np.mean(eps * field**2), field, hessian


def solve_cell_2d(eps):
    """Periodic bilinear finite elements, mean field along axis 0."""
    n = eps.shape[0]
    element = np.array([[4, -1, -2, -1], [-1, 4, -1, -2],
                        [-2, -1, 4, -1], [-1, -2, -1, 4]]) / 6
    ramp = np.array([0., 1., 1., 0.])
    matrix, load, uniform = np.zeros((n * n, n * n)), np.zeros(n * n), 0.0
    for i in range(n):
        for j in range(n):
            ip, jp = (i + 1) % n, (j + 1) % n
            nodes = [i * n + j, ip * n + j, ip * n + jp, i * n + jp]
            matrix[np.ix_(nodes, nodes)] += eps[i, j] * element
            load[nodes] += eps[i, j] * element @ ramp
            uniform += eps[i, j] * ramp @ element @ ramp
    u = np.linalg.solve(matrix[1:, 1:], -load[1:])
    return (uniform + load[1:] @ u) / n**2


# Positive phases: random two-dimensional cells obey both bounds.
rng = np.random.default_rng(4)
for _ in range(6):
    cell = np.where(rng.random((10, 10)) < 0.5, 2.5, 10.0)
    value = solve_cell_2d(cell)
    assert 1 / np.mean(1 / cell) < value < np.mean(cell)
    negative_value = solve_cell_2d(-cell)
    assert np.mean(-cell) < negative_value < 1 / np.mean(-1 / cell)
print("Random 2D cell, phases 2.5 and 10 (relative permittivities):")
print(f"  harmonic {1/np.mean(1/cell):.4f}, effective {value:.4f},"
      f" mean {np.mean(cell):.4f}")

# Series formula for both signs, in one and two dimensions.
e1 = 2.5
for e2 in (10.0, 1.0, -1.0, -2.0, -3.0, -6.0):
    for n1 in (6, 10):
        value, field, _ = solve_stack(layers(e1, e2, n1))
        assert np.isclose(value, harmonic(e1, e2, n1 / 20), rtol=1e-9)
        assert np.ptp(layers(e1, e2, n1) * field) < 1e-8 * abs(value)
    cell = np.repeat(layers(e1, e2, 5, 10)[:, None], 10, axis=1)
    assert np.isclose(solve_cell_2d(cell), harmonic(e1, e2), rtol=1e-8)

# Layerwise-constant trial fields: W(t) is a parabola.
for e2 in (10.0, -2.0, -3.0):
    for n1 in (6, 10):
        f1 = n1 / 20
        f2 = 1 - f1

        def trial(t):
            field = layers(1 + f2 * t, 1 - f1 * t, n1)
            return np.mean(layers(e1, e2, n1) * field**2)

        slope = (trial(1) - trial(-1)) / 2
        curve = (trial(1) + trial(-1) - 2 * trial(0)) / 2
        assert np.isclose(slope, 2 * f1 * f2 * (e1 - e2))
        assert np.isclose(curve, f1 * f2 * (f2 * e1 + f1 * e2))
        stationary = solve_stack(layers(e1, e2, n1))[0]
        assert np.isclose(trial(0) - slope**2 / (4 * curve), stationary)
        assert (stationary < trial(0)) == (curve > 0)

# Number of negative curvatures of the complete functional.
print("Negative curvatures of W, 20 cells, 10 in layer 2, eps1 = 2.5:")
for e2, expected in ((1.0, 0), (-2.0, 9), (-3.0, 10)):
    hessian = solve_stack(layers(e1, e2))[2]
    count = int(np.sum(np.linalg.eigvalsh(hessian) < 0))
    assert count == expected
    print(f"  eps2 = {e2:.1f}: {count} of {len(hessian)}")

# Exact opposition: a flat direction with a slope, so no solution.
opposed = layers(e1, -e1)
grad = 20 * np.diff(np.eye(21), axis=0)[:, 1:-1]
lam, vec = np.linalg.eigh(grad.T @ (opposed[:, None] * grad))
flat = np.argmin(abs(lam))
flat_field = grad @ vec[:, flat]
assert abs(lam[flat]) < 1e-10 * max(abs(lam))
overlap = abs(flat_field @ opposed)
overlap /= np.linalg.norm(flat_field) * np.linalg.norm(opposed)
assert overlap > 0.99

# Oscillating fields inside one layer drive W to either infinity.
e2 = -2.0
base, field, _ = solve_stack(layers(e1, e2))
z = (np.arange(4000) + 0.5) / 4000
eps_z = np.where(z < 0.5, e1, e2)
field_z = np.where(z < 0.5, field[0], field[-1])
print(f"Trial fields, eps2 = -2: stationary W = {base:.3f}")
for amplitude in (10.0, 100.0):
    ripple = amplitude * np.cos(4 * np.pi * z)
    low = np.mean(eps_z * (field_z + ripple * (z > 0.5))**2)
    high = np.mean(eps_z * (field_z + ripple * (z < 0.5))**2)
    assert np.isclose(low, base + e2 * amplitude**2 / 4)
    assert np.isclose(high, base + e1 * amplitude**2 / 4)
    print(f"  ripple {amplitude:.0f}: in layer 2 W = {low:.1f},"
          f" in layer 1 W = {high:.1f}")

print("Ideal series stack, eps1 = 2.5, equal layers:")
print("  eps2     mean     effective   field1/E0   field2/E0")
for e2 in (-1.0, -2.0, -2.4, -2.49, -2.51, -2.6, -3.0):
    value, field, _ = solve_stack(layers(e1, e2))
    h = e1 + e2
    assert np.isclose(value, 2 * e1 - 2 * e1**2 / h, rtol=1e-8)
    assert (value > h / 2) == (h < 0)
    print(f"  {e2:.2f}  {h/2:8.4f}  {value:10.3f}"
          f"  {field[0]:10.3f}  {field[-1]:10.3f}")

# Loss makes the matched stack finite.
for loss in (0.01, 0.1, 1.0):
    value = solve_stack(layers(e1 + 0j, -e1 + 1j * loss))[0]
    assert np.isclose(value, 2 * e1 + 2j * e1**2 / loss, rtol=1e-8)

# Ga2O3, field along b: rough rounded (TO, LO) wavenumbers in 1/cm.
MODES = ((660., 780.), (450., 560.), (300., 345.))
EPS_INF, DAMPING, THICKNESS = 3.6, 10.0, 10.0


def oxide(w, damping=DAMPING, modes=MODES):
    eps = EPS_INF
    for to, lo in modes:
        eps = eps * (lo**2 - w**2 - 1j * damping * w)
        eps = eps / (to**2 - w**2 - 1j * damping * w)
    return eps


static = oxide(0.0).real
static_eff = solve_stack(layers(e1, static))[0]
assert static_eff < (e1 + static) / 2
print("Low-k (2.5) / Ga2O3 stack; rough Ga2O3 inputs:")
print("  TO/LO (1/cm): " + ", ".join(f"{a:.0f}/{b:.0f}" for a, b in MODES))
print(f"  eps_inf {EPS_INF}, damping {DAMPING:.0f} 1/cm,"
      f" each layer {THICKNESS:.0f} nm")
print(f"  zero frequency: Ga2O3 {static:.2f}, effective {static_eff:.2f},"
      f" mean {(e1+static)/2:.2f}")

match = brentq(lambda w: oxide(w).real + e1, 680, 770)
eps_match = oxide(match)
eff, field, _ = solve_stack(layers(e1 + 0j, eps_match))
absorbed = np.mean(layers(0.0, eps_match.imag) * abs(field)**2)
assert np.isclose(absorbed, eff.imag)
print(f"  match at {match:.2f} 1/cm, vacuum wavelength"
      f" {1e4/match:.2f} um")
print(f"  Ga2O3 there: {eps_match.real:.3f} + {eps_match.imag:.4f} i")
print(f"  effective: {eff.real:.3f} + {eff.imag:.3f} i,"
      f" modulus {abs(eff):.2f}")
print(f"  mean permittivity: {abs(e1+eps_match)/2:.4f} (modulus)")
print(f"  |field|/E0: low-k {abs(field[0]):.2f},"
      f" Ga2O3 {abs(field[-1]):.2f}")

# Stored-energy factor d(w eps)/dw without damping.
step = 0.01
stored = ((match + step) * oxide(match + step, 0.0).real
          - (match - step) * oxide(match - step, 0.0).real) / (2 * step)
assert stored > 0 > oxide(match, 0.0).real
print(f"  stored-energy factor d(w eps)/dw of Ga2O3: {stored:.1f}")

scan = np.arange(670.0, 770.0, 0.01)
spectrum = harmonic(e1, oxide(scan))
top = np.argmax(spectrum.real)
assert 0 < top < len(scan) - 1
top_mean = (e1 + oxide(scan[top]).real) / 2
assert spectrum[top].real > top_mean and scan[top] < match
print(f"  largest real part {spectrum[top].real:.2f} at"
      f" {scan[top]:.2f} 1/cm; real mean there {top_mean:.3f}")

k0 = 2 * np.pi * match * 1e-7  # vacuum wavenumber in 1/nm


def wave_index_squared(thickness, in_plane):
    """Full wave along the layers: (wavenumber / vacuum wavenumber)^2."""
    def mismatch(index2):
        total = mp.mpf(0)
        for normal, lateral in ((e1, e1), (eps_match, in_plane)):
            kappa = k0 * mp.sqrt(lateral * (index2 / normal - 1))
            total += kappa / lateral * mp.tanh(kappa * thickness / 2)
        return 2 * total / (k0**2 * thickness)

    start = mp.mpc(eff)
    return complex(mp.findroot(mismatch, (start, start * 1.001)))


def thin_layer_change(thickness, in_plane):
    """Leading retardation change in %, from tanh x = x - x^3/3."""
    terms = (e1 * (eff / e1 - 1)**2
             + in_plane * (eff / eps_match - 1)**2)
    return 100 * (k0 * thickness)**2 * abs(terms) / 24


def change(new):
    return 100 * abs(new - eff) / abs(eff)


thin = change(wave_index_squared(THICKNESS, eps_match))
thick = change(wave_index_squared(10 * THICKNESS, eps_match))
aniso = change(wave_index_squared(THICKNESS, 5 * eps_match))
# The two layers' terms nearly cancel only in the isotropic case.
assert np.isclose(thin, thin_layer_change(THICKNESS, eps_match), rtol=0.02)
assert np.isclose(aniso, thin_layer_change(THICKNESS, 5 * eps_match),
                  rtol=0.02)
assert thin < 0.1 and aniso < 1.0
assert 50 < thick / thin < 200  # retardation grows as thickness squared
print("Neglected effects, change of effective permittivity at match (%):")
print(f"  retardation, {THICKNESS:.0f} nm layers: {thin:.4f}")
print(f"  retardation, {10*THICKNESS:.0f} nm isotropic layers: {thick:.3f}")
print(f"  same as first, in-plane Ga2O3 value 5 times larger: {aniso:.4f}")
print(f"  low-k loss 0.05: {change(harmonic(e1+0.05j, eps_match)):.1f}")
extra = oxide(match, modes=MODES + ((155., 156.),))
print(f"  extra phonon mode 155/156 1/cm: {change(harmonic(e1, extra)):.2f}")
density, mass = 1e17, 0.28
plasma2 = density * 1e6 * const.e**2 / (const.epsilon_0 * mass * const.m_e)
plasma2 /= (2 * np.pi * const.c * 100)**2
doped = eps_match - plasma2 / match**2
print(f"  lossless bulk free electrons {density:.0e} cm^-3, mass {mass} m_e:"
      f" {change(harmonic(e1, doped)):.1f}")
damped = harmonic(e1, oxide(match, 2 * DAMPING))
print(f"  damping doubled: {change(damped):.1f}"
      f" (modulus becomes {abs(damped):.2f})")
f1_error = THICKNESS / (2 * THICKNESS + 0.5)
print("  Ga2O3 layer 0.5 nm too thick:"
      f" {change(harmonic(e1, eps_match, f1_error)):.1f}")
print("OK")
```

Output:

```
Random 2D cell, phases 2.5 and 10 (relative permittivities):
  harmonic 4.0000, effective 5.2744, mean 6.2500
Negative curvatures of W, 20 cells, 10 in layer 2, eps1 = 2.5:
  eps2 = 1.0: 0 of 19
  eps2 = -2.0: 9 of 19
  eps2 = -3.0: 10 of 19
Trial fields, eps2 = -2: stationary W = -20.000
  ripple 10: in layer 2 W = -70.0, in layer 1 W = 42.5
  ripple 100: in layer 2 W = -5020.0, in layer 1 W = 6230.0
Ideal series stack, eps1 = 2.5, equal layers:
  eps2     mean     effective   field1/E0   field2/E0
  -1.00    0.7500      -3.333      -1.333       3.333
  -2.00    0.2500     -20.000      -8.000      10.000
  -2.40    0.0500    -120.000     -48.000      50.000
  -2.49    0.0050   -1245.000    -498.000     500.000
  -2.51   -0.0050    1255.000     502.000    -500.000
  -2.60   -0.0500     130.000      52.000     -50.000
  -3.00   -0.2500      30.000      12.000     -10.000
Low-k (2.5) / Ga2O3 stack; rough Ga2O3 inputs:
  TO/LO (1/cm): 660/780, 450/560, 300/345
  eps_inf 3.6, damping 10 1/cm, each layer 10 nm
  zero frequency: Ga2O3 10.30, effective 4.02, mean 6.40
  match at 717.78 1/cm, vacuum wavelength 13.93 um
  Ga2O3 there: -2.500 + 0.3853 i
  effective: 5.000 + 32.442 i, modulus 32.83
  mean permittivity: 0.1926 (modulus)
  |field|/E0: low-k 13.13, Ga2O3 12.98
  stored-energy factor d(w eps)/dw of Ga2O3: 53.2
  largest real part 18.78 at 713.18 1/cm; real mean there -0.188
Neglected effects, change of effective permittivity at match (%):
  retardation, 10 nm layers: 0.0055
  retardation, 100 nm isotropic layers: 0.552
  same as first, in-plane Ga2O3 value 5 times larger: 0.1466
  low-k loss 0.05: 11.6
  extra phonon mode 155/156 1/cm: 0.41
  lossless bulk free electrons 1e+17 cm^-3, mass 0.28 m_e: 15.7
  damping doubled: 49.5 (modulus becomes 16.61)
  Ga2O3 layer 0.5 nm too thick: 31.0
OK
```
